\section*{Nuclear recoil in one-electron ions: Shabaev's formula and its three parts}

\section{Nuclear recoil to first order in $1/M$ and all orders in $\alpha Z$}

In the Schr\"odinger theory a nucleus of mass $M$ adds $\langle p^2\rangle/2M$ to a level to first order in $1/M$. The same expression taken over a Dirac--Coulomb state is wrong from order $(\alpha Z)^4$ on. It omits the transverse photons exchanged with the moving nucleus, and it lets $\mathbf p$ take the electron into negative-energy levels that the vacuum has filled. For the $1s$ level of a point nucleus with $Z=20$ and the round mass $M=40$ u it gives $77.92$ meV, where the complete term of order $1/M$ is $75.12$ meV (Sec.~\ref{sec:ex}). Adding the unretarded Breit term repairs order $(\alpha Z)^4$ and gives $74.64$ meV, still without the order $(\alpha Z)^5$.

Units are $\hbar=c=m_e=1$, $e^2=4\pi\alpha$, $a=\alpha Z$. The nucleus is a spinless point charge $Z|e|$. We keep first order in $1/M$, all orders in $a$, and zeroth order in $\alpha$ at fixed $a$, which drops radiative recoil. The state $|s\rangle$, of energy $\varepsilon_s>0$ and definite parity, is an eigenstate of $H=\alpha_ip_i+\beta+V$ with $V=-a/r$. Repeated Cartesian indices are summed, and $\Delta_n=\varepsilon_n-\varepsilon_s$.

\subsection{The recoil operator}

In Coulomb gauge, with the nucleus at $\mathbf R$ and electron charge $-|e|$,
\begin{equation}
\mathcal H=\int\!d^3x\,\psi^\dagger[\alpha_ip_i+\beta+V(\mathbf x-\mathbf R)]\psi+H_f+H_{\rm int}+\frac{[\mathbf P_n-Z|e|\mathbf A(\mathbf R)]^2}{2M},
\label{H}
\end{equation}
where $H_f$ is the free transverse field and $H_{\rm int}=|e|\int d^3x\,\psi^\dagger\alpha_l\psi A_l$. The Coulomb interaction among electrons carries $\alpha$ without $Z$ and is dropped. Let $\mathbf P_e$ and $\mathbf P_f$ be the momenta of the electron and photon fields and $U=\exp[i\mathbf R\cdot(\mathbf P_e+\mathbf P_f)]$. Every field obeys $UO(\mathbf x)U^\dagger=O(\mathbf x-\mathbf R)$, so $\mathbf A(\mathbf R)\to\mathbf A(0)$ and $V$ becomes centred at the origin. From $[R_i,P_{n,j}]=i\delta_{ij}$ follows $U\mathbf P_nU^\dagger=\mathbf P_n-\mathbf P_e-\mathbf P_f$. The transformed Hamiltonian contains no $\mathbf R$, so the new $\mathbf P_n$ is the conserved total momentum, which is set to zero. The last term of \eqref{H} becomes
\begin{equation}
H_M=\frac{\Pi_i\Pi_i}{2M},\qquad \Pi_i=P_{e,i}+P_{f,i}+Z|e|A_i(0).
\label{HM}
\end{equation}

The terms with $\mathbf P_f$ drop out at our order. $P_f^2$ and $\mathbf P_f\cdot\mathbf P_e$ create no photon, so they need one emitted and absorbed through $H_{\rm int}$, which costs $e^2$ without $Z$. The term $\mathbf A(0)\cdot\mathbf P_f$, whose factors commute because $\nabla\cdot\mathbf A=0$, connects at order $Ze^2$ the no-photon and one-photon components, and its matrix element is proportional to $\boldsymbol\epsilon\cdot\mathbf k=0$; its next order is $Ze^4\propto a\alpha$. From here on $\Pi_i=P_{e,i}+Z|e|A_i(0)$. $H_M$ conserves parity and angular momentum, so it does not mix the degenerate levels $\pm\kappa$, which have opposite parity. The shift of the level relative to the vacuum is
\begin{equation}
\Delta E=\frac{1}{2M}\lim_{\tau\to0}\big[\langle T\,\Pi_i(\tau)\Pi_i(0)\rangle_s-\langle T\,\Pi_i(\tau)\Pi_i(0)\rangle_{\rm vac}\big],
\label{corr}
\end{equation}
with averages in the eigenstates dressed by $H_{\rm int}$.

\subsection{The energy integral}

In the interaction picture the dressing inserts $\exp(-i\int H_{\rm int}\,dt)$ into \eqref{corr}, and only parts connected to the $\Pi$'s survive normalization. The propagators are
\begin{align}
\langle TA_l(\mathbf x,t)A_m(0,0)\rangle&=i\!\int\!\frac{d\omega}{2\pi}e^{-i\omega t}\mathcal D_{lm},\quad
\mathcal D_{lm}=\int\!\frac{d^3k}{(2\pi)^3}\frac{e^{i\mathbf k\cdot\mathbf x}(\delta_{lm}-\hat k_l\hat k_m)}{\omega^2-k^2+i0},\label{ph}\\
\langle T\psi(t)\psi^\dagger(0)\rangle&=i\!\int\!\frac{dE}{2\pi}e^{-iEt}G(E),\quad G(E)=\sum_n\frac{|n\rangle\langle n|}{E-\varepsilon_n(1-i0)}.\label{el}
\end{align}
Equation \eqref{ph} is the mode sum of $e^{-ik|t|}/2k$. Equation \eqref{el} gives $\theta(t)e^{-i\varepsilon_nt}$ for $\varepsilon_n>0$ and $-\theta(-t)e^{-i\varepsilon_nt}$ for the filled levels $\varepsilon_n<0$.

The contraction of the two $A(0)$ with each other is independent of the state at our order and cancels in \eqref{corr}. Otherwise each $A(0)$ is contracted with one $H_{\rm int}$; further vertices would have to pair among themselves and bring $\alpha$. One contraction carries the factor $Z|e|\cdot(-i|e|)\cdot i=4\pi a$, so $\Pi_m$ is replaced by a one-body electron operator,
\begin{equation}
\Pi_m(t)\to\int\!dt'\!\int\!\frac{d\omega}{2\pi}e^{-i\omega(t-t')}\,\psi^\dagger\Gamma_m(\omega)\psi\,(t'),\qquad \Gamma_m=p_m-D_m,\quad D_m=-4\pi a\,\alpha_l\mathcal D_{lm},
\label{vertex}
\end{equation}
with the space integral implied. The $\omega$ integral of the constant $p_m$ returns $\delta(t-t')$, as it must. $\Gamma$ is even in $\omega$.

Wick's theorem, relative to the vacuum, is applied to $\psi^\dagger\Gamma\psi(t_1)\,\psi^\dagger\Gamma'\psi(t_2)$ in the one-electron state. The fully contracted terms cancel against the vacuum. The uncontracted term holds two annihilators and vanishes. A contraction inside one bilinear leaves the factor $\langle s|\Gamma_m|s\rangle$, zero because $\Gamma_m$ is odd under parity. Two terms remain. The first contracts the adjacent $\psi(t_1)\psi^\dagger(t_2)$, needs no reordering, and equals
\begin{equation}
i\!\int\!\frac{dE}{2\pi}e^{-i(E-\varepsilon_s)(t_1-t_2)}\langle s|\Gamma G(E)\Gamma'|s\rangle .
\label{wick}
\end{equation}
The second is \eqref{wick} with $1\leftrightarrow2$ and the same sign, since bilinears commute under $T$. With the kernels of \eqref{vertex} at $t=\tau$ and $t=0$, the $t_1$ and $t_2$ integrals of \eqref{wick} set $\omega_1=E-\varepsilon_s\equiv\omega$ and $\omega_2=-\omega$ and leave $e^{-i\omega\tau}$. The second term leaves $e^{+i\omega\tau}$. The sum is $2\cos\omega\tau$, which is even, so the odd tail $\langle p^2\rangle/\omega$ of the integrand contributes nothing as $\tau\to0$. With $\frac1{2M}\cdot2\cdot\frac{i}{2\pi}$,
\begin{equation}
\Delta E=\frac{i}{2\pi M}\int_{-\infty}^{\infty}\!d\omega\,\langle s|[p_m-D_m(\omega)]\,G(\omega+\varepsilon_s)\,[p_m-D_m(\omega)]|s\rangle,
\label{main}
\end{equation}
with symmetric limits at infinity. This is Shabaev's formula. The Coulomb field enters through $|s\rangle$ and $G$ without expansion, and at most two transverse photons reach the nucleus because $H_M$ is quadratic in $A(0)$; together these facts make \eqref{main} complete in $a$. For an excited state the real part is the level shift.

\subsection{The photon vertex in coordinate space}

Let $|\omega|=\sqrt{\omega^2+i0}$ with positive imaginary part. The scalar integral is $\int\frac{d^3k}{(2\pi)^3}\frac{e^{i\mathbf k\cdot\mathbf r}}{\omega^2-k^2+i0}=-\frac{e^{i|\omega|r}}{4\pi r}$. In the longitudinal term $-k_lk_m\to\nabla_l\nabla_m$ and $\frac1{k^2(\omega^2-k^2)}=\frac1{\omega^2}\big[\frac1{k^2}+\frac1{\omega^2-k^2}\big]$, whose transform is $(1-e^{i|\omega|r})/(4\pi\omega^2r)$. Multiplying by $-4\pi a\alpha_l$,
\begin{equation}
D_m(\omega)=a\,\alpha_l\Big[\delta_{lm}\frac{e^{i|\omega|r}}{r}+\nabla_l\nabla_m\frac{e^{i|\omega|r}-1}{\omega^2r}\Big].
\label{D}
\end{equation}
At $\omega=iy$, $|\omega|=i|y|$. For $y>0$ and $x=yr$ the function under the gradients is $\phi=(1-e^{-x})/(y^2r)$, and $\nabla_l\nabla_m\phi=\delta_{lm}\phi'/r+n_ln_m(\phi''-\phi'/r)$. Differentiation gives $\phi'/r=-h/r$ with $h=[1-(1+x)e^{-x}]/x^2$, and $\phi''+2\phi'/r=(r\phi)''/r=-e^{-x}/r$. Hence
\begin{equation}
D_m(iy)=a\,[f\alpha_m+g\,n_m\,\alpha_ln_l],\qquad rf=e^{-x}-h,\quad rg=3h-e^{-x},
\label{fg}
\end{equation}
which is Hermitian. Since $h=\frac12-\frac x3+O(x^2)$, one has $rf=\frac12-\frac{2x}3+O(x^2)$ and $rg=\frac12+O(x^2)$, so $D_m(0)=\frac{a}{2r}(\alpha_m+n_m\alpha_ln_l)$, the Breit form. Retardation weakens the vertex gradually: at $x=3$, $rf=-0.0392$ and $rg=0.2172$, and for large $x$ they fall off as $-1/x^2$ and $3/x^2$.

\subsection{Coulomb, one-photon and two-photon parts}

Expanding the vertices in \eqref{main} gives $\Delta E=\Delta E_{\rm c}+\Delta E_{\rm tr1}+\Delta E_{\rm tr2}$, with integrands $pGp$, $-(pGD+DGp)$ and $DGD$. In the Coulomb part $1/(\omega-\Delta_n\pm i0)$, upper sign for $\varepsilon_n>0$, has a principal value that vanishes for symmetric limits and a term $\mp i\pi\delta$, so each level is weighted by $\frac{i}{2\pi}(\mp i\pi)=\pm\frac12$. With $|p_{ns}|^2=\langle s|p_m|n\rangle\langle n|p_m|s\rangle$ and completeness,
\begin{equation}
\Delta E_{\rm c}=\frac1{2M}\Big(\sum_{\varepsilon_n>0}-\sum_{\varepsilon_n<0}\Big)|p_{ns}|^2=\frac{\langle p^2\rangle}{2M}-\frac1M\sum_{\varepsilon_n<0}|p_{ns}|^2 .
\label{c}
\end{equation}
The negative-energy sum is removed twice. The valence electron cannot go to a filled level, and $\langle P_e^2\rangle_{\rm vac}$ contains pairs $n\to s$ that are blocked once $s$ is occupied.

The unretarded terms can be separated in closed form. As $p_m$ commutes with the free Dirac operator, $K_m=[p_m,V]=[p_m,H]$, so $\langle s|K|n\rangle=\Delta_np_{sn}$ and $\langle n|K|s\rangle=-\Delta_np_{ns}$. Define, with $\omega_+=\omega+i0$,
\begin{equation}
\Delta E_H=\frac{i}{2\pi M}\int\!d\omega\,\langle s|\Big(D_m-\frac{K_m}{\omega_+}\Big)G(\omega+\varepsilon_s)\Big(D_m+\frac{K_m}{\omega_+}\Big)|s\rangle .
\label{EH}
\end{equation}
Each vertex has the matrix element $D-\Delta_np/\omega_+$. The partial fractions
\begin{equation}
\frac{\Delta}{\omega(\omega-\Delta)}=\frac1{\omega-\Delta}-\frac1\omega,\qquad
\frac{\Delta^2}{\omega^2(\omega-\Delta)}=\frac1{\omega-\Delta}-\frac1\omega-\frac\Delta{\omega^2}
\end{equation}
turn the integrand of \eqref{EH} into that of \eqref{main} plus $[(pD+Dp)-p^2]/\omega_+$, summed by completeness, plus terms in $1/\omega_+^2$. For an even function $w$, $\frac i{2\pi}\int w\,d\omega/\omega_+=\frac12w(0)$, and $\int d\omega/\omega_+^2=0$ level by level. Therefore
\begin{equation}
\Delta E=\Delta E_L+\Delta E_H,\qquad \Delta E_L=\frac1{2M}\langle s|p^2-p_mD_m(0)-D_m(0)p_m|s\rangle .
\label{EL}
\end{equation}
In the $KGK$ term of \eqref{EH} the double pole and the positive-energy poles lie below the axis. Closing above picks the negative-energy poles with weight $\frac i{2\pi}2\pi i=-1$ and returns the last term of \eqref{c}.

\subsection{Rotation of the contour}

For the ground state, positive-energy poles and the right photon cut lie below the positive real axis, and negative-energy poles and the left cut lie above the negative axis. The first and third quadrants are free, and the $1/\omega$ tail cancels between the two arcs. With $\omega=iy$ the prefactor is $-dy/2\pi M$, the part of $-1/(iy-\Delta)$ even in $y$ is $\Delta/(y^2+\Delta^2)$, and
\begin{equation}
\Delta E=\frac1{\pi M}\int_0^\infty\!dy\sum_n\frac{\Delta_n}{y^2+\Delta_n^2}\,\big|\langle n|p_m-D_m(iy)|s\rangle\big|^2 .
\label{rot}
\end{equation}
For an excited state each lower bound level has its pole just below the negative axis. The rotation leaves a clockwise loop around it, $\frac i{2\pi}(-2\pi i)=+1$, and \eqref{rot} gains $\langle s|\Gamma_m(\Delta_n)|n\rangle\langle n|\Gamma_m(\Delta_n)|s\rangle/M$. A degenerate level of opposite parity has its pole at $\omega=0$ and would add half of this, but its residue vanishes. From $i[H^2,r_m]=\{H,\alpha_m\}=2p_m+2V\alpha_m$ and $i[H,n_m]=(\alpha_m-n_m\alpha_ln_l)/r$ follows $\Gamma_m(0)=\frac i2[H^2,r_m]+\frac{ia}2[H,n_m]$, which has no matrix element between states of equal energy.

\subsection{The $1s$ state}

Write $\psi=r^{-1}(u\,\Omega_\kappa,\,iv\,\Omega_{-\kappa})$ with $\Omega_{-\kappa}=-\sigma_n\Omega_\kappa$ and $\sigma_n=\sigma_ln_l$. The radial operator maps $(u,v)$ to $\big((1+V)u-v'+\kappa v/r,\;u'+\kappa u/r+(V-1)v\big)$. For $1s$, $\kappa=-1$, $\Omega_{-1}$ is a constant spinor $\chi$, $\varepsilon_s=\gamma=\sqrt{1-a^2}$, $u\propto r^\gamma e^{-ar}$, $v=cu$, $c=-a/(1+\gamma)$, and $\int u^2dr=(1+\gamma)/2$.

A vector index splits as $n_m=T_m+\frac13\sigma_n\sigma_m$. The spinor $\sigma_n\sigma_m\chi$ is $p_{1/2}$. The angular average of $\sigma_nT_m$ is $\frac13\sigma_m-\frac13\sigma_m=0$, so $T_m\chi$ is orthogonal to every $p_{1/2}$ spinor and is $p_{3/2}$. Channel $\kappa=+1$ has the angular pair $(-\sigma_n\sigma_m\chi,\,\sigma_m\chi)$ with weight $\sigma_m\sigma_m=3$. Channel $\kappa=-2$ has $(T_m\chi,\,W_m\chi)$, $W_m=-\sigma_nT_m$, with weight $T_m^\dagger T_m=1-\frac23+\frac13=\frac23$. Three identities do the reduction: $n_m\sigma_n=\frac13\sigma_m-W_m$, $\sigma_m\sigma_n=2n_m-\sigma_n\sigma_m=2T_m-\frac13\sigma_n\sigma_m$, and, for $w=v/r$, $\partial_m(w\sigma_n)=(w'-w/r)n_m\sigma_n+(w/r)\sigma_m$. For $D$, $\alpha_m$ exchanges the components, giving $-iw(f\sigma_m\sigma_n+gn_m)\chi$ above and $(u/r)(f\sigma_m+gn_m\sigma_n)\chi$ below. With a common factor $-i$ removed, the radial pairs are
\begin{align}
p:&\quad \big(u'-\tfrac ur,\;v'-\tfrac{2v}r\big)_{-2},\qquad -\tfrac13\big(u'-\tfrac ur,\;v'+\tfrac vr\big)_{+1},\label{rp}\\
D:&\quad a\big((2f+g)v,\;-gu\big)_{-2},\qquad a\big(\tfrac13(f-g)v,\;(f+\tfrac13g)u\big)_{+1}.\label{rD}
\end{align}
For $K_m=-in_mV'$, $V'=a/r^2$, the pairs are $V'(u,v)_{-2}$ and $-\frac13V'(u,v)_{+1}$.

Averages with weight $u^2$ are $\overline{r^{-1}}=a/\gamma$ and $\overline{r^{-2}}=2a^2/N$, $N=\gamma(2\gamma-1)$. Put $b=u'/u-1/r=(\gamma-1)/r-a$. With $f=g=1/2r$ the weighted product of \eqref{rp} and \eqref{rD} is
\begin{equation}
\frac{ac\,u^2}{r}\Big[b-\tfrac13\big(b-\tfrac1r\big)-\tfrac23\big(b+\tfrac2r\big)\Big]=-\frac{ac\,u^2}{r^2},
\end{equation}
and $-ac=1-\gamma$ gives $\langle p\cdot D(0)\rangle=(1-\gamma)\frac{2a^2}N\frac{1+\gamma}2=a^4/N$. In the norm of \eqref{rp} the upper components give $u^2b^2(\frac23+\frac13)$ and the lower $c^2u^2[\frac23(b-\frac1r)^2+\frac13(b+\frac2r)^2]=c^2u^2(b^2+2/r^2)$. Using $\int v^2dr=(1-\gamma)/2$,
\begin{equation}
\langle p^2\rangle=\frac{a^2}N\big[2(\gamma-1)^2-2(\gamma-1)(2\gamma-1)+N+2(1-\gamma)\big]=\frac{a^2(2-\gamma)}N .
\end{equation}
Then, with $a^2=1-\gamma^2$,
\begin{equation}
M\Delta E_L=\frac{a^2}N\Big[1-\frac\gamma2-(1-\gamma^2)\Big]=\frac{a^2}2=\frac{1-\varepsilon_s^2}2 .
\label{EL1s}
\end{equation}
For small $a$, $\langle p^2\rangle/2=a^2/2+a^4+\dots$, and the Breit term cancels the $a^4$. Both expectation values diverge at $\gamma=\frac12$, that is $a=\sqrt3/2$; the point-nucleus split into parts requires $\gamma>\frac12$. A nucleus with size or spin changes \eqref{H} itself and lies outside this derivation.

\subsection{Leading behaviour for small $a$}

Define $\Delta E_H=a^5P/(\pi M)$ with $P=P_{\rm c}+P_{\rm tr1}+P_{\rm tr2}$, and use $\psi(0)^2=a^3/\pi$.

In the Coulomb part $|p_{ns}|^2=|K_{ns}|^2/\Delta_n^2$. For momenta $q\sim1\gg a$ the negative-energy states are free, $\Delta=-(1+E)$ with $E=\sqrt{1+q^2}$, the state $|s\rangle$ is $\psi(0)$ times the rest spinor, the transform of $\nabla V$ has modulus $4\pi a/q$, and the projector $(E-\beta-\alpha_iq_i)/2E$ averages to $(E-1)/2E$. The constants combine as $16\pi^2\cdot4\pi/(2\pi)^3=8$. With $q=\sinh\theta$ the integrand becomes $\frac14\tanh^2\frac\theta2\,\mathrm{sech}^2\frac\theta2\,d\theta$, whose integral is $\frac14\cdot\frac23$:
\begin{equation}
P_{\rm c}\to-8\int_0^\infty\!dq\,\frac{E-1}{2E(1+E)^2}=-\frac43 .
\label{Pc}
\end{equation}

In the two-photon part take $a\ll y\ll1$. The matrix $\alpha_l$ sends the large component to the lower one, so at leading order the sum in \eqref{rot} runs over negative energies with $\Delta\approx-2$ and weight $-\frac12$. Since $\alpha_l\alpha_m(\delta_{lm}-\hat k_l\hat k_m)=2$ and $\int\frac{d^3k}{(2\pi)^3}(k^2+y^2)^{-2}=1/8\pi y$, $\langle D^2\rangle=\psi(0)^2(4\pi a)^2\cdot2/8\pi y=4a^5/y$, and $P_{\rm tr2}\approx-2\int_a^1dy/y=2\ln a$.

In the one-photon part take positive energies in the nonrelativistic limit, $\alpha_m\to p_m$. The piece $D(0)$ reproduces the Breit term $-\langle p\cdot D(0)\rangle/M$ of $\Delta E_L$ because $\int_0^\infty\Delta\,dy/(y^2+\Delta^2)=\pi/2$. For $y\ll a$, \eqref{fg} gives $D(iy)-D(0)\approx-\frac23ay\,p$, and up to $y=Y$
\begin{equation}
M\Delta E_H^{\rm tr1}\approx\frac{4a}{3\pi}\sum_n\Delta_n|p_{ns}|^2\ln\frac Y{\Delta_n}=\frac{a^5}\pi\,\frac83\Big[\ln\frac{2Y}{a^2}-\ln k_0\Big].
\label{tr1}
\end{equation}
Here $\sum\Delta_n|p_{ns}|^2=\frac12\langle[p_m,[H,p_m]]\rangle=\frac12\langle\nabla^2V\rangle=2\pi a\psi(0)^2=2a^4$, and the Bethe logarithm $\ln k_0$ is the average of $\ln(2\Delta_n/a^2)$ with weight $\Delta_n|p_{ns}|^2$. The dipole form ends at $Y\sim a$, so this window gives $-\frac83\ln a$. That no other window adds a logarithm is not proved here; the slopes below agree with it. The sum $-\frac83+2=-\frac23$ and the term $-\frac83\ln k_0$ are those of the Salpeter formula, $P_S=-\frac23\ln a-\frac83\ln k_0+\frac{14}3\ln2+\frac{62}9$. Its constants and the known next term $(4\ln2-\frac72)\pi a$ are quoted for comparison, not derived.

\subsection{Hydrogen-like calcium}\label{sec:ex}

The sum over $n$ in \eqref{rot} is the real part of $(H-\varepsilon_s-iy)^{-1}$ between the sources \eqref{rp} and \eqref{rD}. It was obtained by solving the radial equations with finite differences on a staggered grid uniform in $\ln r$, Richardson extrapolation over three step sizes, and the trapezoid rule in $\ln y$; $M\Delta E_H^{\rm tr1}$ is the cross term plus $\langle p\cdot D(0)\rangle$. $P_{\rm c}$ comes from the $KGK$ term of \eqref{EH} on the line $\omega=iy-\varepsilon_s$, which keeps the poles on the same sides. Summing the closed-form hydrogen $1s\to p$ oscillator strengths, discrete and continuous, gives $\ln k_0=2.984129$.

At $a=0.001$ and $0.002$, $P_{\rm c}=-1.3302$ and $-1.3271$, and the linear extrapolation $2(-1.3302)+1.3271=-1.3333$ matches \eqref{Pc}. The slopes in $\ln a$ are $(15.9238-17.7480)/\ln2=-2.632$ for tr1 and $(-8.2922+9.6490)/\ln2=1.957$ for tr2, near $-\frac83$ and $2$. For $Z=1$, $P=-1.3112+12.5675-5.8264=5.4299$, against $P_S=5.4461$ and $5.4294$ with the next term.

Take $Z=20$, a point nucleus and the round mass $M=40$ u. Then $a=0.1459471$, $\gamma=0.9892924$, $m/M=1.371450\times10^{-5}$, and the energy unit $m^2c^2/M$ is $7008.09$ meV. The expectation values are $\langle p^2\rangle=0.02223786$ and $\langle p\cdot D(0)\rangle=0.00046866$, so
\begin{equation}
\Delta E_L=(0.01111893-0.00046866)\times7008.09=77.92-3.28=74.64\ \text{meV},
\end{equation}
and the bracket, $0.01065027$, is $a^2/2$ as in \eqref{EL1s}. The higher-order parts are
\begin{equation}
P=-1.0537+5.5679-1.2201=3.2941 .
\end{equation}
With $a^5/\pi=2.107787\times10^{-5}$, one unit of $P$ is $0.14772$ meV, and $\Delta E_H=-0.15564+0.82246-0.18023=0.48659$ meV, $0.65\%$ of $\Delta E_L$. The three parts of \eqref{main} are $\Delta E_{\rm c}=77.923-0.156=77.767$, $\Delta E_{\rm tr1}=-3.284+0.822=-2.462$ and $\Delta E_{\rm tr2}=-0.180$ meV, with sum $75.125$ meV. The higher-order one-photon term cancels a quarter of the Breit term.

At this $Z$ the next term no longer improves the agreement. $P_S=3.449$ lies above $P$ by $4.7\%$ of $P$, and with the next term, $3.115$, it lies below by $5.4\%$ of $P$. The value $75.12$ meV is the part of first order in $1/M$ and zeroth order in $\alpha$ at fixed $a$ that follows from \eqref{H} for a point nucleus. It leaves out nuclear size, radiative recoil, terms of order $1/M^2$, and the difference between $40$ u and the true nuclear mass.

Numerical values quoted here were computed with a short program.
